# Why transient chromia helps aluminium form an external alumina scale: verification in Python

```python
# Result under test: chromia control of the alloy surface lowers dissolved O
# and the Al content required for internal alumina to become a blocking layer:
#   N_Al* = c sqrt(pi) u exp(u^2) erfc(u),
#   u^2 = N_O D_O / (2 nu c D_Al),  c = g* V_metal / V_oxide.
# N: atom fraction; D: diffusivity; nu: O/Al in alumina; g*: blocking
# volume fraction; V_oxide: volume per mole Al. Pressures are relative to 1 bar.
# Material parameters are rough, rounded inputs, not fitted or measured here.
import numpy as np
from scipy.constants import R
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, erfcx
from scipy.sparse import diags, eye, kron
from scipy.sparse.linalg import spsolve

nu = 1.5
temperature = 1373.0
d_oxygen, d_aluminium = 3e-8, 4e-10       # cm^2/s
n_nio = 5e-4
al_bulk, cr_activity = 0.04, 0.1
al_activity_coefficient = 1e-4
v_metal, v_oxide = 7.0, 12.8              # cm^3/mol metal atoms
blocking_fraction = 0.3
deposit = blocking_fraction * v_metal / v_oxide

# Rough standard reaction energies, J/mol O2: enthalpy + entropy slope * T.
ENERGY = {"Ni": (-468e3, 170.0), "Cr": (-750e3, 170.0),
          "Al": (-1120e3, 215.0)}


def oxide_pressure(metal, activity=1.0, temp=temperature):
    h, slope = ENERGY[metal]
    metal_per_o2 = 2.0 if metal == "Ni" else 4.0 / 3.0
    return np.exp((h + slope * temp) / (R * temp)) * activity**(-metal_per_o2)


def front_parameter(n_o, d_ratio, c):
    return np.sqrt(n_o * d_ratio / (2 * nu * c))


def critical_al(n_o, d_ratio, c):
    u = front_parameter(n_o, d_ratio, c)
    return c * np.sqrt(np.pi) * u * erfcx(u)


def supply_floor(k, d_al):
    return v_metal / v_oxide * np.sqrt(np.pi * k / (2 * d_al))


# Interstitial oxygen occupancy from direct minimization of free energy.
def equilibrium_occupancy(log_pressure):
    def free_energy(log_n):
        n = np.exp(log_n)
        return n * (-2.65 + log_n - 0.5 * log_pressure) + (1-n)*np.log1p(-n)
    answer = minimize_scalar(free_energy, bounds=(-25, -3), method="bounded",
                             options={"xatol": 1e-8})
    return np.exp(answer.x)


log_p = -20.5
occupancies = [equilibrium_occupancy(log_p),
               equilibrium_occupancy(log_p + np.log(1e-4))]
sieverts_slope = np.log(occupancies[1] / occupancies[0]) / np.log(1e-4)
assert abs(sieverts_slope - 0.5) < 0.002

p_ni = oxide_pressure("Ni")
p_cr = oxide_pressure("Cr", cr_activity)
p_al = oxide_pressure("Al", al_activity_coefficient * al_bulk)


# Reaction balance per mole Cr2O3, solved without the pressure formula.
def chromia_balance(log_pressure):
    h, slope = ENERGY["Cr"]
    return (1.5 * (h + slope * temperature) / (R * temperature)
            - 2 * np.log(cr_activity) - 1.5 * log_pressure)


assert abs(brentq(chromia_balance, -100, 0) - np.log(p_cr)) < 1e-9
assert p_al < p_cr < p_ni

# Diffusion with instantaneous O + Al precipitation. The signed variable is
# nu*N_Al in the metal ahead of the front and -N_O behind it.
# Rows: reference O, half the O, and a surface that only removes Al.
test_ratio, test_al = 50.0, 0.087
surface_o = np.array([0.0024, 0.0012, 0.0])
dx, final_time = 0.025, 1.0
nodes = 241
steps = int(round(final_time * test_ratio / (0.4 * dx**2)))
step_factor = final_time / steps / dx**2
signed = np.full((3, nodes), nu * test_al)
signed[:, 0] = -surface_o
al_history = np.zeros_like(signed)
for _ in range(steps):
    mobile = np.maximum(signed, 0)
    al_history += mobile
    potential = test_ratio * signed - (test_ratio - 1) * mobile
    signed[:, 1:-1] += step_factor * (
        potential[:, 2:] - 2 * potential[:, 1:-1] + potential[:, :-2])
total_al = np.full_like(signed, test_al)
total_al[:, 1:-1] += step_factor / nu * (
    al_history[:, 2:] - 2 * al_history[:, 1:-1] + al_history[:, :-2])
precipitate = total_al - np.maximum(signed, 0) / nu
positions = dx * np.arange(nodes)
potential = np.where(signed < 0, test_ratio * signed, signed)
sim_deposit, sim_front, threshold_error, front_error = [], [], [], []
for row in range(2):
    j = np.flatnonzero(signed[row] > 0)[0]
    left, right = potential[row, j-1], potential[row, j]
    front = positions[j-1] - left * dx / (right - left)
    zone = (positions > 0.5 * front) & (positions < 0.92 * front)
    c_sim = precipitate[row, zone].mean()
    predicted_al = critical_al(surface_o[row], test_ratio, c_sim)
    predicted_front = 2 * front_parameter(surface_o[row], test_ratio, c_sim)
    sim_deposit.append(c_sim)
    sim_front.append(front)
    threshold_error.append(predicted_al / test_al - 1)
    front_error.append(predicted_front / front - 1)
# Tolerance allows for the finite grid and finite D_O/D_Al.
assert max(map(abs, threshold_error)) < 0.04
assert max(map(abs, front_error)) < 0.04
assert sim_deposit[1] > 1.1 * sim_deposit[0]
assert sim_front[1] < 0.9 * sim_front[0]

missing = test_al - signed[2] / nu
delivered = dx * (missing.sum() - 0.5 * (missing[0] + missing[-1]))
test_k = 0.01
needed = v_metal / v_oxide * np.sqrt(2 * test_k * final_time)
floor_from_simulation = needed / (delivered / test_al)
assert abs(supply_floor(test_k, 1.0) / floor_from_simulation - 1) < 0.01

# Worked thresholds and the full finite-speed front equations.
# The threshold formula assumes a sharp internal front. At full chromia the Al
# dissolved beside alumina carries a flux comparable to or above that of O, so
# much of the Al reaches the surface. The full-chromia thresholds and their
# pressure exponent are therefore only formal values of the formula.
d_ratio = d_oxygen / d_aluminium
n_cr = n_nio * np.sqrt(p_cr / p_ni)
u_ni = front_parameter(n_nio, d_ratio, deposit)
critical_ni = critical_al(n_nio, d_ratio, deposit)
critical_cr = critical_al(n_cr, d_ratio, deposit)
wagner_ni = np.sqrt(np.pi * deposit * n_nio * d_ratio / (2 * nu))
wagner_cr = np.sqrt(np.pi * deposit * n_cr * d_ratio / (2 * nu))


def full_front_balance(gamma):
    u = gamma * np.sqrt(d_ratio)
    n_al = deposit * np.sqrt(np.pi) * u * erfcx(u)
    return (np.exp(gamma**2) * erf(gamma)
            / (np.sqrt(d_ratio) * erfcx(u)) - n_nio / (nu * n_al))


gamma = brentq(full_front_balance, 1e-6, 0.3)
u_full = gamma * np.sqrt(d_ratio)
critical_full = deposit * np.sqrt(np.pi) * u_full * erfcx(u_full)
assert abs(critical_full / critical_ni - 1) < 0.005
assert critical_cr < al_bulk < critical_ni
assert abs(critical_cr / wagner_cr - 1) < 0.01


def pressure_exponent(n_o):
    eps = 1e-3                         # change in ln(pressure)
    high = critical_al(n_o * np.exp(eps/2), d_ratio, deposit)
    low = critical_al(n_o * np.exp(-eps/2), d_ratio, deposit)
    return np.log(high / low) / (2 * eps)


exponent_ni = pressure_exponent(n_nio)
exponent_cr = pressure_exponent(n_cr)
assert exponent_ni < 0.24 and abs(exponent_cr - 0.25) < 0.002
n_allowed = brentq(lambda n: critical_al(n, d_ratio, deposit) - al_bulk,
                   n_cr, n_nio)
gap_fraction = (n_allowed - n_cr) / (n_nio - n_cr)

# Flat-front oxygen diffusion below periodic stripes; period and depth are 1.
# Compare absorbing chromia with patches that only block oxygen entry.
cells = 80
gap_cells = int(round(cells * gap_fraction))
grid_gap = gap_cells / cells
gap = np.zeros(cells)
start = (cells - gap_cells) // 2
gap[start:start + gap_cells] = 1
line = diags([-np.ones(cells-1), 2*np.ones(cells), -np.ones(cells-1)],
             [-1, 0, 1], format="lil")
line[0, -1] = line[-1, 0] = -1
depth = diags([-np.ones(cells-1), 2*np.ones(cells), -np.ones(cells-1)],
              [-1, 0, 1], format="lil")
depth[0, 0] = 1
depth[-1, -1] = 3
base = kron(eye(cells), line) + kron(depth, eye(cells))


def front_flux(top_coupling):
    top = np.zeros(cells**2)
    top[:cells] = top_coupling
    source = np.zeros(cells**2)
    source[:cells] = 2 * gap
    oxygen = spsolve((base + diags(top)).tocsc(), source)
    return 2 * cells * oxygen[-cells:]


getter_flux = front_flux(2 * np.ones(cells))
blocked_flux = front_flux(2 * gap)
extra_length = -np.log(np.sin(np.pi * grid_gap / 2)) / np.pi
assert abs(getter_flux.mean() - grid_gap) < 1e-9
assert abs(blocked_flux.mean() * (1 + extra_length) - 1) < 0.03
modes = np.arange(1, 20)
wave = 2 * np.pi * modes
series_peak = grid_gap + np.sum(2*np.sin(np.pi*modes*grid_gap)
                                / (np.pi*modes) * wave/np.sinh(wave))
assert abs(getter_flux.max() / series_peak - 1) < 0.01
assert blocked_flux.mean() > 1.5 * getter_flux.mean()


# Al left dissolved if front O is 10% of surface O. Equilibrium fixes
# the product N_Al*N_O^nu; dilute Al has a constant activity coefficient.
# A small share of the bulk Al does not by itself make the front sharp:
# nu*D_Al*N_Al beside the alumina must also be small compared with D_O*N_O.
def residual_al(n_surface, n_al):
    p_eq = oxide_pressure("Al", al_activity_coefficient * n_al)
    n_eq = n_nio * np.sqrt(p_eq / p_ni)
    return (n_eq / (0.1 * n_surface))**nu


growth_slow, growth_fast = 3e-14, 3e-13   # cm^2/s, thickness^2 = 2kt
floor_slow = supply_floor(growth_slow, d_aluminium)
floor_fast = supply_floor(growth_fast, d_aluminium)
assert floor_slow > critical_cr
critical_k10 = critical_al(10 * n_cr, d_ratio, deposit)
zone_depth = 2 * u_ni * np.sqrt(d_aluminium * 600) * 1e4
cool_cut = np.sqrt(oxide_pressure("Cr", cr_activity, 1273)
                   / oxide_pressure("Ni", temp=1273))


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Temperature", temperature, "K")
for name, (enthalpy, slope) in ENERGY.items():
    print(f"{name} oxide energy: {enthalpy/1e3:.0f} + {slope/1e3:.3f} T kJ/mol O2")
show("O diffusivity", d_oxygen, "cm2/s")
show("Al diffusivity", d_aluminium, "cm2/s")
show("Bulk Al", 100 * al_bulk, "at.%")
show("Cr activity", cr_activity)
show("Al activity coefficient", al_activity_coefficient)
show("Metal molar volume", v_metal, "cm3/mol")
show("Oxide volume per mole Al", v_oxide, "cm3/mol")
show("Blocking oxide volume fraction", blocking_fraction)
show("Deposited Al at blocking c", deposit)
show("NiO interface pressure", p_ni, "bar")
show("Chromia interface pressure", p_cr, "bar")
show("Alumina pressure at bulk Al", p_al, "bar")
show("Sieverts slope from minimization", sieverts_slope)
show("Dissolved O at NiO", n_nio, "atom fraction")
show("Dissolved O at chromia", n_cr, "atom fraction")
show("O ratio chromia/NiO", n_cr / n_nio)
show("Front parameter u at NiO", u_ni)
show("Critical Al at NiO", 100 * critical_ni, "at.%")
show("Wagner small-u Al at NiO", 100 * wagner_ni, "at.%")
show("Formal sharp-front critical Al at full chromia", 100 * critical_cr, "at.%")
show("Local pressure exponent at NiO", exponent_ni)
show("Formal local pressure exponent at chromia", exponent_cr)
show("Allowed mean dissolved O", n_allowed, "atom fraction")
show("Largest gap fraction for bulk Al", gap_fraction)
show("Simulation deposit, reference O", sim_deposit[0])
show("Simulation deposit, half O", sim_deposit[1])
show("Simulation front, reference O", sim_front[0], "model length")
show("Simulation front, half O", sim_front[1], "model length")
show("Largest threshold test error", 100*max(map(abs, threshold_error)), "%")
show("Stripe gap fraction on grid", grid_gap)
show("Relative O flux, gettering patches", getter_flux.mean())
show("Relative O flux, blocking patches", blocked_flux.mean())
show("Gettering front flux peak/mean", getter_flux.max()/getter_flux.mean())
show("Zone depth at NiO after 600 s", zone_depth, "um")
show("Finite-speed threshold change", 100*(critical_full/critical_ni-1), "%")
show("Residual Al/bulk, NiO, 4 at.% Al", residual_al(n_nio, al_bulk))
show("Residual Al/bulk, chromia, 4 at.% Al", residual_al(n_cr, al_bulk))
show("Residual Al/bulk at formal chromia threshold", residual_al(n_cr, critical_cr))
show("Formal sharp-front critical Al, chromia with 10K", 100 * critical_k10, "at.%")
show("K increase cancelling chromia O cut", n_nio / n_cr)
show("O ratio chromia/NiO at 1273 K", cool_cut)
show("Slow alumina growth constant", growth_slow, "cm2/s")
show("Al supply floor, slow growth", 100 * floor_slow, "at.%")
show("Fast alumina growth constant", growth_fast, "cm2/s")
show("Al supply floor, fast growth", 100 * floor_fast, "at.%")
print("PASS")
```

Running it gives:

```
Temperature: 1373 K
Ni oxide energy: -468 + 0.170 T kJ/mol O2
Cr oxide energy: -750 + 0.170 T kJ/mol O2
Al oxide energy: -1120 + 0.215 T kJ/mol O2
O diffusivity: 3e-08 cm2/s
Al diffusivity: 4e-10 cm2/s
Bulk Al: 4 at.%
Cr activity: 0.1
Al activity coefficient: 0.0001
Metal molar volume: 7 cm3/mol
Oxide volume per mole Al: 12.8 cm3/mol
Blocking oxide volume fraction: 0.3
Deposited Al at blocking c: 0.1641
NiO interface pressure: 1.19e-09 bar
Chromia interface pressure: 4.792e-19 bar
Alumina pressure at bulk Al: 6.589e-25 bar
Sieverts slope from minimization: 0.4999
Dissolved O at NiO: 0.0005 atom fraction
Dissolved O at chromia: 1.003e-08 atom fraction
O ratio chromia/NiO: 2.007e-05
Front parameter u at NiO: 0.276
Critical Al at NiO: 6.031 at.%
Wagner small-u Al at NiO: 8.027 at.%
Formal sharp-front critical Al at full chromia: 0.03591 at.%
Local pressure exponent at NiO: 0.1845
Formal local pressure exponent at chromia: 0.2497
Allowed mean dissolved O: 0.0001765 atom fraction
Largest gap fraction for bulk Al: 0.3529
Simulation deposit, reference O: 0.1594
Simulation deposit, half O: 0.2232
Simulation front, reference O: 0.9996 model length
Simulation front, half O: 0.5981 model length
Largest threshold test error: 0.09746 %
Stripe gap fraction on grid: 0.35
Relative O flux, gettering patches: 0.35
Relative O flux, blocking patches: 0.8238
Gettering front flux peak/mean: 1.038
Zone depth at NiO after 600 s: 2.704 um
Finite-speed threshold change: -0.02497 %
Residual Al/bulk, NiO, 4 at.% Al: 1.142e-10
Residual Al/bulk, chromia, 4 at.% Al: 0.00127
Residual Al/bulk at formal chromia threshold: 0.1415
Formal sharp-front critical Al, chromia with 10K: 0.1132 at.%
K increase cancelling chromia O cut: 4.983e+04
O ratio chromia/NiO at 1273 K: 7.606e-06
Slow alumina growth constant: 3e-14 cm2/s
Al supply floor, slow growth: 0.5936 at.%
Fast alumina growth constant: 3e-13 cm2/s
Al supply floor, fast growth: 1.877 at.%
PASS
```
